# Spin splitting of t2g interface bands and its crossing peak

## Problem

Electrons at an oxide-type interface (normal $z$, square lattice of constant $a$, point group $C_{4v}$) occupy the orbitals $yz$, $xz$, $xy$. The $e_g$ orbitals are left out. For small $ka$ the orbital energies are, in Hartree atomic units,

$$\varepsilon_{xy}=-\Delta+\frac{k_x^2+k_y^2}{2m_l},\quad \varepsilon_{xz}=\frac{k_x^2}{2m_l}+\frac{k_y^2}{2m_h},\quad \varepsilon_{yz}=\frac{k_x^2}{2m_h}+\frac{k_y^2}{2m_l},$$

with $m_h>m_l$ and $\Delta>0$. Atomic spin-orbit coupling $\xi\,\mathbf L\cdot\mathbf S$ acts on each site, and the missing mirror $z\to-z$ permits nearest-neighbour hopping between orbitals of different $z$ parity. Write $\lambda=\xi/2>0$.

(a) Find the form of the polar hopping, and reduce the six-band problem for $\mathbf k\parallel x$ to two $3\times3$ blocks.

(b) Find the splitting of the lowest pair of bands to first order in $k$. How far does the linear law reach?

(c) Find an upper bound on this splitting at any $k$ along $x$, and decide where it is attained.

(d) Does the splitting have its maximum at the crossing of the bare $xy$ and $yz$ bands?

(e) What changes for strong polar hopping, and for $\mathbf k$ along the diagonal?

(f) Evaluate the results for $m_l=1$, $m_h=10$, $\Delta=0.004$ Ha, $\xi=0.0008$ Ha and a polar coupling $g=0.002$ Ha bohr, where $g$ is the coefficient of $ik_x$ in $\langle xy|H|yz\rangle$.

## Solution

### (a) Polar hopping and mirror blocks

Let $T_{ab}=\langle a,0|H|b,\hat x\rangle$ be the real spin-independent hopping along an $x$ bond. Under $y\to-y$ the orbitals $yz$ and $xy$ are odd and $xz$ is even, so $xz$ does not mix with the others on this bond. Under $x\to-x$, $yz$ is even and $xy$ odd, hence

$$\langle xy,0|H|yz,-\hat x\rangle=-T_{xy,yz}.$$

With $T_{xy,yz}=\gamma$, the Bloch sum is

$$\langle xy|H|yz\rangle=\gamma e^{ik_xa}-\gamma e^{-ik_xa}=2i\gamma\sin k_xa\simeq igk_x,\qquad g=2\gamma a .$$

The mirror $z\to-z$ would force $\gamma=0$, because it leaves $xy$ unchanged and reverses $yz$. A quarter turn maps $yz\to-xz$ and $xy\to-xy$; the two signs cancel, so $\langle xy|H|xz\rangle=igk_y$. We take $g>0$.

For the spin-orbit part, apply $\mathbf L=-i\,\mathbf r\times\nabla$ to the orbital functions and keep the $t_{2g}$ components:

$$L_z\,xz=i\,yz,\qquad L_y\,xy=-i\,yz,\qquad L_x\,xy=i\,xz .$$

With $\mathbf S=\boldsymbol\sigma/2$ this gives

$$\langle yz|H|xz\rangle=i\lambda\sigma_z,\quad \langle yz|H|xy\rangle=-i\lambda\sigma_y-igk,\quad \langle xz|H|xy\rangle=i\lambda\sigma_x$$

for $\mathbf k=(k,0)$. The term $-igk$ is the complex conjugate of the polar element above.

The mirror $y\to-y$ conserves the product of orbital parity and $\sigma_y$. Let $\chi_s=(1,is)^T/\sqrt2$, so that $\sigma_y\chi_s=s\chi_s$ with $s=\pm1$. One block then contains $yz\,\chi_s$, $xz\,\chi_{-s}$ and $xy\,\chi_s$. From $\sigma_z\chi_{-s}=\chi_s$ and $\sigma_x\chi_s=is\chi_{-s}$, the couplings are

- $yz$–$xz$: $i\lambda$
- $xz$–$xy$: $i\lambda(is)=-s\lambda$
- $yz$–$xy$: $-is\lambda-igk=-is(\lambda+sgk)$

The phases are removed by $|Y\rangle=i|yz,\chi_s\rangle$, $|X\rangle=|xz,\chi_{-s}\rangle$, $|Z\rangle=-s|xy,\chi_s\rangle$. In the order $Y,X,Z$,

$$H_s=\begin{pmatrix}\varepsilon_{yz}&\lambda&v_s\\ \lambda&\varepsilon_{xz}&\lambda\\ v_s&\lambda&\varepsilon_{xy}\end{pmatrix},\qquad v_s=\lambda+sq,\quad q=gk .$$

The spin label enters through $v_s$ alone: the polar term adds to the spin-orbit term in one block and opposes it in the other. For $g=0$ the blocks are identical. For $\lambda=0$ they differ by the sign of a single coupling, which a change of phase removes. A splitting therefore needs both ingredients. Let $E_0(s)$ be the lowest level of block $s$, and define $S(k)=E_0(-)-E_0(+)$.

### (b) The linear regime

The characteristic polynomial of $H_s$ is

$$P_s(E)=(E-\varepsilon_{yz})(E-\varepsilon_{xz})(E-\varepsilon_{xy})-\lambda^2(E-\varepsilon_{yz})-\lambda^2(E-\varepsilon_{xy})-v_s^2(E-\varepsilon_{xz})-2\lambda^2v_s .$$

To first order in $k$ the orbital energies keep their values $0,0,-\Delta$, and $v_s^2=\lambda^2+2s\lambda q$. Hence

$$P_s=E^3+\Delta E^2-3\lambda^2E-\lambda^2\Delta-2\lambda^3-2s\lambda q(E+\lambda).$$

The part without $q$ also contains the factor $E+\lambda$, so

$$P_s=(E+\lambda)\left[E^2+(\Delta-\lambda)E-\lambda\Delta-2\lambda^2-2s\lambda q\right].$$

At $q=0$ the levels are $-\lambda$ and

$$E_\pm=\tfrac12(\lambda-\Delta\pm W),\qquad W=\sqrt{(\Delta-\lambda)^2+4\lambda\Delta+8\lambda^2}=\sqrt{(\Delta+\lambda)^2+8\lambda^2}.$$

$E_-$ is the lowest, since $W^2-(3\lambda-\Delta)^2=8\lambda\Delta>0$. Varying the bracket gives $(2E_\pm+\Delta-\lambda)\,\delta E=2s\lambda q$. The factor in front is $\pm W$, so $\delta E_\pm=\pm2s\lambda q/W$. The lowest pair splits by

$$S=\frac{4\lambda q}{W}=2\alpha k,\qquad \alpha=\frac{g\xi}{\sqrt{(\Delta+\xi/2)^2+2\xi^2}} .$$

No expansion in $\xi/\Delta$ was made; for $\xi\ll\Delta$, $\alpha\to g\xi/\Delta$. Under $C_{4v}$ and time reversal the linear term of this doublet has the Rashba form $k_x\sigma_y-k_y\sigma_x$, so the result holds in every in-plane direction. The middle pair, at $-\lambda$, has no linear term. Its splitting is odd in $k$, so it can begin at $k^3$.

At larger $k$, suppose $|\varepsilon_{yz}-\varepsilon_{xy}|\gg\lambda+q$ and $\Delta\gg\lambda$. Second-order perturbation theory lowers the lower of the $xy$ and $yz$ levels by $v_s^2/|\varepsilon_{yz}-\varepsilon_{xy}|$. Since $v_+^2-v_-^2=4\lambda q$,

$$S\simeq\frac{2\xi gk}{|\varepsilon_{yz}-\varepsilon_{xy}|}=\frac{2\xi gk}{\Delta\,|1-k^2/k_c^2|},\qquad k_c^2=\frac{2\Delta}{1/m_l-1/m_h},$$

where $k_c$ is the bare crossing. The linear law thus requires $k^2\ll k_c^2$: its relative error grows as $k^2/k_c^2$. Far beyond the crossing $S$ falls as $1/k$ in this continuum model.

### (c) An upper bound and where it is reached

Replace $v_s$ by $\lambda+p$ and let $p$ run from $-q$ to $q$ at fixed $k$. Then

$$\frac{\partial H}{\partial p}=|Y\rangle\langle Z|+|Z\rangle\langle Y|=|{+}\rangle\langle{+}|-|{-}\rangle\langle{-}|,\qquad |\pm\rangle=\frac{|Y\rangle\pm|Z\rangle}{\sqrt2}.$$

The expectation value of this operator is at least $-1$. By the Hellmann–Feynman relation,

$$S=-\int_{-q}^{q}\left\langle\frac{\partial H}{\partial p}\right\rangle dp\le 2q=2gk .$$

Equality requires the lowest state to be $|-\rangle$ throughout the interval. Acting on it,

$$H|-\rangle=\frac{1}{\sqrt2}\left[(\varepsilon_{yz}-v)|Y\rangle+(\lambda-\lambda)|X\rangle-(\varepsilon_{xy}-v)|Z\rangle\right],\qquad v=\lambda+p .$$

This is proportional to $|-\rangle$ only if $\varepsilon_{yz}=\varepsilon_{xy}$, that is, at $k=k_c$.

There, measured from the crossing energy, $|-\rangle$ has energy $-v$. The state $|+\rangle$, at $v$, couples with strength $\sqrt2\lambda$ to $|X\rangle$, which lies at $\varepsilon_{xz}-\varepsilon_{xy}=\Delta$. The lower of the two resulting levels is

$$B(v)=\tfrac12\left[v+\Delta-\sqrt{(\Delta-v)^2+8\lambda^2}\right].$$

The levels $-v$ and $B$ meet when $(-v-v)(-v-\Delta)=2\lambda^2$, or $v^2+\Delta v-\lambda^2=0$. The relevant root is $v_0=\tfrac12(\sqrt{\Delta^2+4\lambda^2}-\Delta)$. For $v>v_0$, $|-\rangle$ is lowest, because $-v$ falls with $v$ while $B$ rises. The smallest $v$ in the interval is $\lambda-q_c$, with $q_c=gk_c$. Therefore

$$S(k_c)=2gk_c\qquad\text{if}\qquad q_c<q^*=\lambda-v_0 .$$

In this weak-mixing regime the splitting at the crossing does not depend on $\xi$, although $\xi$ must be large enough to satisfy the condition. Since $q^*<\Delta/2$ for every $\xi$, this is possible only if $q_c<\Delta/2$. Relative to the linear law extended to $k_c$, it is enhanced by $g/\alpha=W/\xi$.

### (d) Position of the maximum

Let $q_c<q^*$. For $k<k_c$ the bound gives $S(k)\le2gk<2gk_c=S(k_c)$, so the maximum is not below $k_c$. The non-negative function $2gk-S(k)$ vanishes at $k_c$ and is smooth there, so its derivative vanishes too and $S'(k_c)=2g>0$. The maximum therefore lies beyond the crossing.

To find the shift, set $k=k_c(1+\delta)$ and $d=(\varepsilon_{yz}-\varepsilon_{xy})/2\simeq-\Delta\delta$. The detuning couples $|-\rangle$ to $|+\rangle$ with strength $d$. Eliminating $|X\rangle$, the second-order shift of the level $-v_s$ is

$$\frac{d^2}{-v_s-v_s-2\lambda^2/(-v_s-\Delta)}=-\frac{d^2}{2w_s},\qquad w_s=v_s-\frac{\lambda^2}{\Delta+v_s}.$$

The mean of $\varepsilon_{yz}$ and $\varepsilon_{xy}$ is common to both blocks and cancels in the difference:

$$S\simeq2q_c(1+\delta)-\tfrac12\Delta^2C\,\delta^2,\qquad C=\frac1{w_-}-\frac1{w_+}.$$

Setting the derivative with respect to $\delta$ to zero gives

$$\delta=\frac{2q_c}{\Delta^2C}\;\longrightarrow\;\frac{\lambda^2-q_c^2}{\Delta^2}\quad(\lambda\ll\Delta).$$

The last form uses $w_s\to\lambda+sq_c$, which also requires $\lambda-q_c\gg\lambda^2/\Delta$; close to $q^*$ the formula with $C$ must be kept. The expansion needs $|d|\ll w_-$. At the maximum
$$\frac{|d|}{w_-}=\frac{\Delta\delta}{w_-}=\frac{2q_cw_+}{\Delta(w_+-w_-)}\le\frac{w_+}{\Delta},$$
because $w_+-w_-\ge2q_c$. The condition therefore holds for $\lambda\ll\Delta$. As $q_c\to q^*$, two levels of the block $s=-1$ come to touch at $k_c$, $w_-\to0$, and the shift tends to zero.

### (e) Strong mixing and the diagonal

**Strong mixing.** If $q_c>q^*$, the lowest level of the block $s=-1$ at $k_c$ is $B(\lambda-q_c)$, while in the other block it is still $-(\lambda+q_c)$. Hence

$$S(k_c)=\lambda+q_c+\tfrac12\left[\Delta+\lambda-q_c-\sqrt{(\Delta-\lambda+q_c)^2+8\lambda^2}\right].$$

For $\lambda\ll\Delta$ and $q_c>\lambda$ this is close to $2\lambda=\xi$: spin-orbit coupling now limits the height. The peak remains near the crossing as long as $q_c\ll\Delta$; for larger $q_c$ it broadens and moves to higher $k$. Without the distant $xz$ level, $S=\sqrt{d^2+(q+\lambda)^2}-\sqrt{d^2+(q-\lambda)^2}\le2\lambda$, with equality at $d=0$ when $q\ge\lambda$.

**Diagonal.** Along $y$, $xz$ takes the place of $yz$. Along the diagonal, $xz$ and $yz$ are degenerate and meet $xy$ together at $\sqrt2\,k_c$. The couplings keep their form when the triplet $(yz,xz,xy)$, the spin and $\mathbf k$ are rotated together as vectors. The same block therefore applies, with the two upper diagonal entries equal, and the bound $2gk$ survives. At the triple crossing, however, $\Delta$ is replaced by zero in the condition of (c). Then $v_0=\lambda$ and $q^*=0$, so the bound is not reached for any $g>0$.

If $xy$ lies an energy $D$ below the other two and $q$ is small compared with both $\lambda$ and $D$, part (b) gives $S\simeq4\lambda q/\sqrt{(D+\lambda)^2+8\lambda^2}$. This grows as $D$ decreases and approaches $4q/3$ for $q\ll D\ll\lambda$. At the crossing itself the lowest levels are $-(\lambda+q)$ and, from $B(\lambda-q)$ with $\Delta$ replaced by zero, $\tfrac12[\lambda-q-\sqrt{(\lambda-q)^2+8\lambda^2}]\simeq-\lambda-q/3$ for $q\ll\lambda$, so $S$ has dropped to about $2q/3$. Past the crossing the lowest pair is the one without a linear term. This favours a peak slightly before the crossing.

### (f) Numbers

**Near $\Gamma$.** With $\lambda=0.0004$ Ha,

$$W=\sqrt{0.0044^2+8(0.0004)^2}=0.004543\ \text{Ha},$$

$$\alpha=\frac{0.002\times0.0008}{0.004543}=3.52\times10^{-4}\ \text{Ha bohr}\quad(5.07\ \text{meV Å}).$$

The estimate $g\xi/\Delta=4.00\times10^{-4}$ Ha bohr is 14% above this value.

**At the crossing.** $k_c=\sqrt{0.008/0.9}=0.09428$ bohr$^{-1}$ and $q_c=1.886\times10^{-4}$ Ha. This is below $q^*=3.604\times10^{-4}$ Ha, so mixing is weak and

$$S(k_c)=2q_c=3.771\times10^{-4}\ \text{Ha}\quad(10.26\ \text{meV}).$$

The enhancement over the linear law is $W/\xi=5.68$.

Numerical diagonalization of the full $6\times6$ matrix along $x$ gives the following values. The last column is the $xy$ weight averaged over the lowest pair. All values belong to the continuum model, which assumes $ka\ll1$. For an oxide lattice constant near 7.4 bohr, $k_ca\simeq0.7$: the peak height then carries a lattice correction of several per cent, and the rows at $2k_c$ and $4k_c$ only illustrate the model.

| $k/k_c$ | $S$ (Ha) | $S/2\alpha k$ | $S/2gk$ | $xy$ weight |
|---|---|---|---|---|
| 0.10 | 6.71e-6 | 1.010 | 0.178 | 0.984 |
| 0.25 | 1.77e-5 | 1.064 | 0.187 | 0.983 |
| 0.50 | 4.37e-5 | 1.316 | 0.232 | 0.978 |
| 0.90 | 2.27e-4 | 3.795 | 0.668 | 0.865 |
| 1.00 | 3.77e-4 | 5.679 | 1.000 | 0.500 |
| 1.10 | 2.62e-4 | 3.589 | 0.632 | 0.119 |
| 2.00 | 4.88e-5 | 0.367 | 0.065 | 0.002 |
| 4.00 | 2.00e-5 | 0.075 | 0.013 | 0.000 |

The linear law is 1% low at $0.1k_c$ and already about a quarter low at $0.5k_c$, each relative to the computed splitting. The factor $1/(1-k^2/k_c^2)$ from (b) gives 1.333 at $0.5k_c$, against 1.316 in the table. Beyond $k_c$ the lowest pair is mainly $yz$, and the $xy$ character has passed to the second pair. That pair has its own maximum, $3.70\times10^{-4}$ Ha at $1.006k_c$, so the $xy$ band shows the peak when followed through the crossing.

**The maximum.** Numerical maximization gives $k=1.0059k_c$ and $S=3.782\times10^{-4}$ Ha (10.29 meV). The formula with $C$ gives $\delta=0.00595$. The leading form gives

$$\frac{0.0004^2-(1.886\times10^{-4})^2}{0.004^2}=0.0078,$$

which is too large because it omits the reduction of the small denominator $w_-$ by the $xz$ level. The shift raises the peak by only 0.3% above $S(k_c)$.

**Strong mixing.** For $g=2\lambda/k_c=0.00849$ Ha bohr, $q_c=2\lambda$ exceeds $q^*$. The formula in (e) gives $S(k_c)=7.28\times10^{-4}$ Ha, somewhat below $\xi$. The coupling $g$ has grown by a factor 4.2, but the splitting at the crossing by only 1.9. The numerical maximum is at $1.003k_c$.

**Diagonal.** With the original $g$, the bare crossing is at 0.1333 bohr$^{-1}$. The computed maximum, $2.32\times10^{-4}$ Ha, lies at 0.94 of that wave number, before the crossing, and is lower than the peak along $x$.

For $\lambda$ and $q_c$ both small against $\Delta$, the splitting is therefore linear near $\Gamma$ and has its peak close to the avoided crossing. If in addition the mixing is weak ($q_c<q^*$), the crossing along the axes is where $S/k$ is largest, and the maximum of $S$ follows just beyond it.
